\section*{Maximum pull rate of a Czochralski crystal that cools by radiation}

\subsection*{Question}

I am trying to understand what limits the speed at which a silicon boule can be pulled from its melt. The latent heat released at the growth interface has to travel up the crystal and leave through its side wall as radiation. For a long rod of radius $r$ in cold surroundings I have seen two results for the maximum speed, one for a thermal conductivity that varies as $1/T$ and one for a constant conductivity. Both fall as $r^{-1/2}$.

Where do the two prefactors come from, why is there a maximum at all, and what does the formula give for a boule of 300 mm diameter with a melting temperature of 1685 K? I would like to see every assumption.

\subsection*{Answer}

The maximum follows from two heat balances, one at the interface and one along the rod. The second can be integrated once without knowing the temperature profile, and that single integration gives both prefactors.

\paragraph{Premises and conventions.}
The $z$ axis points up the crystal, with the flat interface at $z=0$ and temperature $T_m$ there. The heat flux $q=-k\,dT/dz$ is positive when heat flows upward, away from the melt. I assume the following.

\begin{enumerate}
\item Growth is steady, the radius is constant and the interface stays at a fixed height. The pull rate $v$ then equals the growth rate.
\item The temperature is uniform over each cross-section, so that $T=T(z)$.
\item The side wall emits $\varepsilon\sigma T^4$ per unit area, with $\sigma$ the Stefan--Boltzmann constant and $\varepsilon$ a constant emissivity. The surroundings return no radiation, and there is no other heat loss from the side.
\item The rod is treated as infinitely long, and no heat passes through its far end: $q\to0$ as $z\to\infty$.
\item The sensible heat carried upward by the moving crystal is dropped from the balance along the rod.
\item The melt is nowhere colder than $T_m$, so the melt cannot draw heat from the interface.
\end{enumerate}

\paragraph{Step 1: the interface sets a maximum.}
Per unit area and time, a mass $\rho_s v$ solidifies and releases the heat $\rho_s L v$, where $\rho_s$ is the density of the solid and $L$ the latent heat per unit mass. The melt supplies a further flux $q_\ell$. The crystal must remove both:
\begin{equation}
q(0)=q_\ell+\rho_s L v .
\label{eq:interface}
\end{equation}
By premise 6, $q_\ell\ge 0$. Premises 2 to 5 make $q(0)$ a fixed number for a given rod, because neither $v$ nor $q_\ell$ enters the balance along the rod. The speed is therefore greatest when $q_\ell=0$, that is, when the temperature gradient on the melt side vanishes:
\begin{equation}
\rho_s L v_{\max}=q(0).
\label{eq:vmax}
\end{equation}
It remains to find the flux that the rod can carry away from its hot end.

\paragraph{Step 2: heat balance along the rod.}
A slice between $z$ and $z+dz$ has cross-section $\pi r^2$ and side area $2\pi r\,dz$. The conducted heat that enters but does not leave at the top is radiated:
\begin{equation}
\pi r^2\,[q(z)-q(z+dz)]=2\pi r\,dz\;\varepsilon\sigma T^4 .
\end{equation}
Dividing by $\pi r^2\,dz$ gives
\begin{equation}
\frac{dq}{dz}=-\frac{2\varepsilon\sigma}{r}\,T^4 .
\label{eq:fin}
\end{equation}

\paragraph{Step 3: conditions at the far end.}
By \eqref{eq:fin}, $q$ decreases strictly with height. Since its limit is zero, $q>0$ at every finite height. Then $dT/dz=-q/k<0$, so the temperature falls steadily towards some limit $T_\infty\ge0$. If $T_\infty$ were positive, \eqref{eq:fin} would make $q$ fall at least at the constant rate $2\varepsilon\sigma T_\infty^4/r$, and $q$ would become negative. Hence $T_\infty=0$, and $q\to0$ as $T\to0$.

\paragraph{Step 4: use temperature as the variable.}
Because $T$ is strictly monotonic in $z$, the flux can be regarded as a function of $T$. The chain rule gives
\begin{equation}
\frac{dq}{dT}=\frac{dq/dz}{dT/dz}
=\frac{-2\varepsilon\sigma T^4/r}{-q/k}
\quad\Longrightarrow\quad
q\,\frac{dq}{dT}=\frac{2\varepsilon\sigma}{r}\,k(T)\,T^4 .
\end{equation}
The left side is the derivative of $q^2/2$. Integrating from the cold end, where $T=0$ and $q=0$, to the interface gives
\begin{equation}
q(0)^2=\frac{4\varepsilon\sigma}{r}\int_0^{T_m}k(T)\,T^4\,dT .
\label{eq:general}
\end{equation}

\paragraph{Step 5: the two conductivity laws.}
For $k=k_mT_m/T$, where $k_m$ is the conductivity at $T_m$, the integral is $k_mT_m\cdot T_m^4/4$. With \eqref{eq:vmax},
\begin{equation}
\boxed{\;\rho_s L v_{\max}=\sqrt{\frac{\sigma\varepsilon k_m T_m^5}{r}}\;}
\qquad (k=k_mT_m/T).
\label{eq:result}
\end{equation}
For constant $k$ the integral is $kT_m^5/5$, and
\begin{equation}
\boxed{\;\rho_s L v_{\max}=\sqrt{\frac{4\sigma\varepsilon k T_m^5}{5r}}\;}
\qquad (k\ \text{constant}).
\label{eq:const}
\end{equation}
If the constant $k$ equals $k_m$, the second speed is smaller by the factor $\sqrt{4/5}$. The $1/T$ law gives a better conductor everywhere above the interface, which enlarges the integral in \eqref{eq:general}.

With the material properties and $T_m$ fixed, $r$ enters \eqref{eq:general} as a prefactor $1/r$. Thus $v_{\max}\propto r^{-1/2}$ for both laws: a rod of four times the radius has half the maximum speed.

\paragraph{Step 6: check with the full profile.}
For the $1/T$ law, the same integration up to a general temperature $T$ gives $q=T^2\sqrt{\sigma\varepsilon k_mT_m/r}$. Inserting $q=-(k_mT_m/T)\,dT/dz$ and separating variables leads to
\begin{equation}
T(z)=\frac{T_m}{\sqrt{1+z/\ell}},\qquad
\ell=\frac12\sqrt{\frac{r k_m}{\sigma\varepsilon T_m^3}} .
\label{eq:profile}
\end{equation}
The flux at the base is $k_mT_m/(2\ell)$, which reproduces \eqref{eq:result}. The power radiated by the whole side wall, divided by $\pi r^2$, is
\begin{equation}
\frac{2\varepsilon\sigma T_m^4}{r}\int_0^\infty\frac{dz}{(1+z/\ell)^2}
=\frac{2\varepsilon\sigma T_m^4\,\ell}{r}
=\sqrt{\frac{\sigma\varepsilon k_mT_m^5}{r}} ,
\end{equation}
so all the latent heat is accounted for.

\paragraph{Step 7: what the premises require.}

\emph{Long rod.} Suppose the rod instead ends at a thermally insulated top of temperature $T_H$. The integration then starts at $T_H$, where $q=0$, and for the $1/T$ law
\begin{equation}
q(0)^2=\frac{\sigma\varepsilon k_mT_m}{r}\,(T_m^4-T_H^4).
\end{equation}
The long-rod result therefore requires $T_H^4\ll T_m^4$.

\emph{Uniform cross-section.} At the side wall, the radial conductive flux must equal the emitted flux, so the radial gradient there has magnitude $\varepsilon\sigma T^4/k$. Multiplying by $r/T$ gives a dimensionless measure of the radial variation. For both conductivity laws it is largest at the interface, where it equals
\begin{equation}
B=\frac{\varepsilon\sigma T_m^3 r}{k_m} .
\end{equation}
Premise 2 requires $B\ll1$. Since \eqref{eq:profile} can be written $\ell=r/(2\sqrt B)$, this also means that the temperature falls over a length much greater than the radius.

\emph{Sensible heat.} With a constant specific heat $c$, the moving crystal carries the additional flux $\rho_s c v T$, and \eqref{eq:fin} becomes
\begin{equation}
\frac{dq}{dz}=-\frac{2\varepsilon\sigma}{r}T^4-\rho_s c v\,\frac{dT}{dz} .
\end{equation}
Repeating step 4 gives
\begin{equation}
q\,\frac{dq}{dT}=\frac{2\varepsilon\sigma}{r}kT^4-\rho_s c v\,q .
\end{equation}
If the temperature still falls monotonically to zero, with $q\to0$ there, the new term can only reduce $q(0)$. Within the one-dimensional model, \eqref{eq:result} and \eqref{eq:const} are then upper bounds on the speed. For the $1/T$ law, evaluating the dropped term with the solution \eqref{eq:profile} and dividing it by the radiation term gives, at the interface,
\begin{equation}
\frac{\rho_s c v_{\max}\,|dT/dz|}{2\varepsilon\sigma T_m^4/r}=\frac{cT_m}{2L} .
\end{equation}
Premise 5 thus requires at least $cT_m\ll2L$.

\paragraph{Numerical illustration.}
Take the boule of the question, with diameter 300 mm, so $r=$ 150 mm, and $T_m=$ 1685 K. The compiled thermal conductivity of silicon is 130 W/(m K) (Ioffe Institute), with no temperature stated. I assume that it belongs to 300 K and that the $1/T$ law holds from there to the melting point. This gives $k_m=$ 23.1 W/(m K). The other parameters are assumed: $\varepsilon=$ 0.5, $\rho_s=$ 2.3 g/cm$^3$, $L=$ 1800 J/g and $c=$ 1 J/(g K).

The flux from \eqref{eq:result} is 24.4 W/cm$^2$. Dividing by $\rho_sL$ gives
$v_{\max}=$ 0.0589 mm/s, or 3.53 mm of crystal per minute. A constant conductivity equal to $k_m$ would give 3.16 mm per minute.

The same inputs give $B=$ 0.879, $\ell=$ 80.0 mm and $cT_m/(2L)=$ 0.468. Neither ratio is small compared with one, and $\ell$ is shorter than the radius. At this diameter the assumed parameters therefore do not satisfy premises 2 and 5, and the speed above is the value of the idealised thin-rod model, not a prediction for a real boule.